# Subextensive Entropy of Cis Nitride Order in a Perovskite Oxynitride Layer: a test that failed at first

The program, its output, the diagnosis and the repair follow.

```python
"""Cis nitride arrangements in a periodic L x L perovskite oxynitride layer.

Result under test: if every metal has exactly two N among its four in-plane
anions, and they are cis, there are 2**(2L) arrangements for even L and none
for odd L; the entropy 2 L k ln 2 is subextensive. Finite defect energies
restore an extensive entropy, and their leading corrections are tested too.

h[y][x]: anion to the right of metal (x, y); v[y][x]: anion above it.
1 = N, 0 = O. c, q: Boltzmann weights of a trans metal and of a metal with
one or three N. J: coupling of facing anions on adjacent parallel lines.
"""
import itertools
import math
import numpy as np
from scipy.constants import k as k_joule, e as e_charge
from scipy.optimize import brentq


def around(h, v, y, x):
    """Anions left, right, below and above metal (x, y), periodic."""
    return h[y][x - 1], h[y][x], v[y - 1][x], v[y][x]


def is_cis(left, right, down, up):
    two_nitrides = left + right + down + up == 2
    opposite = (left and right) or (down and up)
    return two_nitrides and not opposite


def search_cis(L):
    """All arrangements, found by trying anions and checking each metal."""
    h = [[None] * L for _ in range(L)]
    v = [[None] * L for _ in range(L)]
    found = []

    def allowed(y, x):
        anions = around(h, v, y % L, x % L)
        return None in anions or is_cis(*anions)

    def place(i):
        if i == L * L:
            found.append((np.array(h), np.array(v)))
            return
        y, x = divmod(i, L)
        for right, up in itertools.product((0, 1), repeat=2):
            h[y][x], v[y][x] = right, up
            if allowed(y, x) and allowed(y, x + 1) and allowed(y + 1, x):
                place(i + 1)
        h[y][x] = v[y][x] = None

    place(0)
    return found


def metal_weights(trans, uneven, extreme):
    """Weight of a metal for each set (left, right, down, up)."""
    w = np.zeros((2, 2, 2, 2), dtype=np.result_type(trans, uneven, float))
    for anions in itertools.product((0, 1), repeat=4):
        n = sum(anions)
        if n == 2:
            w[anions] = 1.0 if is_cis(*anions) else trans
        else:
            w[anions] = uneven if n in (1, 3) else extreme
    return w


def layer_sum(L, trans=0.0, uneven=0.0, extreme=0.0):
    """Weighted sum over all anion arrangements by a row transfer matrix."""
    w = metal_weights(trans, uneven, extreme)
    row = np.eye(2, dtype=w.dtype).reshape(1, 1, 2, 2)
    for _ in range(L):
        size = 2 * row.shape[0]
        row = np.einsum('DUar,rsdu->DdUuas', row, w).reshape(size, size, 2, 2)
    transfer = np.einsum('DUaa->DU', row)
    return np.trace(np.linalg.matrix_power(transfer, L))


def coefficients(function, degree):
    """Polynomial coefficients from values on the unit circle."""
    points = np.exp(2j * np.pi * np.arange(degree + 1) / (degree + 1))
    return np.fft.fft([function(z) for z in points]).real / (degree + 1)


def entropy(log_sum, kT):
    """S/k = d(kT ln Z)/d(kT), by a central difference."""
    step = 1e-4 * kT
    hi, lo = kT + step, kT - step
    return (hi * log_sum(hi) - lo * log_sum(lo)) / (2 * step)


# Example inputs: rough model values
L_ex, spacing, temperature = 8, 0.40, 1200.0
E_trans, E_uneven, J = 0.20, 0.50, 0.002
kT = k_joule * temperature / e_charge


def log_thermal(L, t, with_uneven=True):
    q_t = math.exp(-E_uneven / t) if with_uneven else 0.0
    return math.log(layer_sum(L, math.exp(-E_trans / t), q_t, q_t**4))


# Count by direct search and by transfer matrix
searched = {L: search_cis(L) for L in (2, 3, 4)}
counted = {L: round(layer_sum(L)) for L in range(2, 9)}
for L, number in counted.items():
    assert number == (2**(2 * L) if L % 2 == 0 else 0)
for L, states in searched.items():
    assert len(states) == counted[L]

# Order: perfect along one line, none between different lines
L = 4
spins = np.array([np.concatenate((2 * h.ravel() - 1, 2 * v.ravel() - 1))
                  for h, v in searched[L]])
assert np.all(spins.sum(axis=0) == 0)
correlation = spins.T @ spins / len(spins)
sites = [(kind, y, x) for kind in 'hv' for y in range(L) for x in range(L)]
for i, (kind, y, x) in enumerate(sites):
    for j, (kind2, y2, x2) in enumerate(sites):
        same_line = kind == kind2 and (y == y2 if kind == 'h' else x == x2)
        distance = x - x2 if kind == 'h' else y - y2
        expected = (-1)**abs(distance) if same_line else 0
        assert abs(correlation[i, j] - expected) < 1e-12

# Without the cis condition: independent checkerboard plaquettes
free_counts = {L: round(layer_sum(L, trans=1.0)) for L in (2, 4, 6, 8)}
L = 4
tiles = [(y, x) for y in range(L) for x in range(L) if (x + y) % 2 == 0]
distinct = set()
for choice in itertools.product((0, 1), repeat=len(tiles)):
    h, v = np.full((L, L), -1), np.full((L, L), -1)
    for (y, x), a in zip(tiles, choice):
        h[y, x] = h[(y + 1) % L, x] = a
        v[y, x] = v[y, (x + 1) % L] = 1 - a
    assert h.min() >= 0 and v.min() >= 0
    assert all(sum(around(h, v, y, x)) == 2
               for y in range(L) for x in range(L))
    distinct.add((h.tobytes(), v.tobytes()))
assert len(distinct) == 2**(L * L // 2)
for L, number in free_counts.items():
    assert number >= 2**(L * L // 2)

# Disjoint plaquettes of a cis state flip independently, four trans each
for L in (4, 6):
    blocks = [(y, x) for y in range(0, L, 2) for x in range(0, L, 2)]
    for choice in itertools.product((0, 1), repeat=len(blocks)):
        h = np.tile((np.arange(L) + 1) % 2, (L, 1))
        v = np.tile((np.arange(L) % 2)[:, None], (1, L))
        for (y, x), flip in zip(blocks, choice):
            if flip:
                h[y, x] = h[y + 1, x] = 0
                v[y, x] = v[y, x + 1] = 1
        metals = [around(h, v, y, x) for y in range(L) for x in range(L)]
        assert all(sum(m) == 2 for m in metals)
        assert sum(not is_cis(*m) for m in metals) == 4 * sum(choice)

# Leading defect terms, as exact polynomial coefficients
four_trans = {}
for L in (2, 4, 6):
    a = coefficients(lambda z: layer_sum(L, trans=z), L * L)
    assert np.all(np.abs(a[1:4]) < 1e-3)
    assert abs(a[4] - 2**(2 * L) * L**2 * (L - 1)**2 / 32) < 1e-3
    four_trans[L] = round(a[4])
    b = coefficients(lambda z: layer_sum(L, uneven=z), L * L)
    assert abs(b[1]) < 1e-3
    assert abs(b[2] / 2**(2 * L) - L**2 * (L - 1)) < 1e-5

# Thermal entropy: transfer matrix against all 256 arrangements at L = 2
energies = []
for bits in itertools.product((0, 1), repeat=8):
    h, v = np.array(bits).reshape(2, 2, 2)
    total = 0.0
    for y in range(2):
        for x in range(2):
            m = around(h, v, y, x)
            total += E_uneven * (int(sum(m)) - 2)**2
            total += E_trans * (sum(m) == 2 and not is_cis(*m))
    energies.append(total)
p = np.exp(-np.array(energies) / kT)
p /= p.sum()
assert abs(-np.sum(p * np.log(p))
           - entropy(lambda t: log_thermal(2, t), kT)) < 1e-5


# Coupled lines: two Ising rings against the sum over real arrangements
def log_rings(L, t):
    K = L * J / t
    return 2 * math.log((2 * math.cosh(K))**L + (2 * math.sinh(K))**L)


for t in (kT, 0.01, 0.004):
    direct = 0.0
    for h, v in searched[4]:
        sh, sv = 2 * h - 1, 2 * v - 1
        facing = np.sum(sh * np.roll(sh, 1, 0)) + np.sum(sv * np.roll(sv, 1, 1))
        direct += math.exp(J * facing / t)
    assert abs(math.log(direct) - log_rings(4, t)) < 1e-10

# Worked example
c, q = math.exp(-E_trans / kT), math.exp(-E_uneven / kT)
metals_ex = L_ex**2
S_cis = math.log(counted[L_ex])
S_trans = entropy(lambda t: log_thermal(L_ex, t, False), kT)
S_all = entropy(lambda t: log_thermal(L_ex, t), kT)
S_rings = entropy(lambda t: log_rings(L_ex, t), kT)
first_trans = L_ex**2 * (L_ex - 1)**2 * c**4 / 32
first_uneven = L_ex**2 * (L_ex - 1) * q**2
full_trans = layer_sum(L_ex, c) / counted[L_ex] - 1
full_uneven = layer_sum(L_ex, 0.0, q, q**4) / counted[L_ex] - 1
assert full_trans > first_trans and full_uneven > first_uneven
d = 1e-4
frac_trans = (math.log(layer_sum(L_ex, c * (1 + d), q, q**4))
              - math.log(layer_sum(L_ex, c * (1 - d), q, q**4))) / (2 * d)
frac_uneven = (math.log(layer_sum(L_ex, c, q * (1 + d), q**4))
               - math.log(layer_sum(L_ex, c, q * (1 - d), q**4))) / (2 * d)
size_trans = brentq(lambda n: n**2 * (n - 1)**2 * c**4 / 32 - 1, 1, 1e4)
size_uneven = brentq(lambda n: n**2 * (n - 1) * q**2 - 1, 1, 1e4)
size_rings = kT / J

for L in range(2, 9):
    print(f"cis arrangements, L = {L}: {counted[L]}")
for L, number in free_counts.items():
    print(f"two N, cis or trans, L = {L}: {number}; "
          f"S per metal = {math.log(number) / L**2:.4f} k")
for L in (2, 4, 8, 100):
    print(f"strict cis S per metal, L = {L}: {2 * math.log(2) / L:.4f} k")
print(f"checkerboard lower bound per metal: {math.log(2) / 2:.4f} k")
for L, number in four_trans.items():
    print(f"arrangements with exactly four trans metals, L = {L}: {number}")
print(f"example: L = {L_ex}, metals = {metals_ex}")
print(f"metal spacing: {spacing:.2f} nm; edge: {L_ex * spacing:.2f} nm")
print(f"temperature: {temperature:.0f} K; kT = {kT:.4f} eV")
print(f"trans energy: {E_trans:.2f} eV; weight c = {c:.4f}")
print(f"one-or-three-N energy: {E_uneven:.2f} eV; weight q = {q:.5f}")
print(f"facing-anion coupling J: {J:.4f} eV; K = {L_ex * J / kT:.4f}")
print(f"strict cis entropy: {S_cis:.3f} k = {S_cis * kT / temperature:.4e} eV/K")
print(f"strict cis T*S: {S_cis * kT:.4f} eV")
print(f"strict cis T*S per metal: {S_cis * kT / metals_ex:.5f} eV")
print(f"trans correction to Z, leading: {first_trans:.4f}")
print(f"trans correction to Z, full: {full_trans:.4f}")
print(f"uneven correction to Z, leading: {first_uneven:.4f}")
print(f"uneven correction to Z, full: {full_uneven:.4f}")
print(f"entropy with trans metals: {S_trans:.3f} k")
print(f"entropy with trans and uneven metals: {S_all:.3f} k")
print(f"change from strict cis: {100 * (S_all / S_cis - 1):.1f} %")
print(f"fraction of trans metals: {100 * frac_trans / metals_ex:.3f} %")
print(f"fraction with one or three N: {100 * frac_uneven / metals_ex:.3f} %")
print(f"entropy of cis lines with coupling J: {S_rings:.3f} k")
print(f"change due to J: {100 * (S_rings / S_cis - 1):.2f} %")
for name, size in (("trans term = 1", size_trans),
                   ("uneven term = 1", size_uneven), ("K = 1", size_rings)):
    print(f"size where {name}: L = {size:.1f}, edge = {size * spacing:.1f} nm")
for L in (4, 6, 8, 10):
    S = entropy(lambda t: log_thermal(L, t), kT)
    print(f"S per metal, L = {L}: thermal {S / L**2:.4f} k, "
          f"strict cis {2 * math.log(2) / L:.4f} k")
print(f"thermal lower bound per metal: {math.log1p(c**4) / 4:.3e} k")
print("checks complete")
```

It fails:

```
Traceback (most recent call last):
  File "check.py", line 164, in <module>
    assert abs(b[1]) < 1e-3
           ^^^^^^^^^^^^^^^^
AssertionError
```

Diagnosis: The test that failed extracts the number of arrangements with one metal holding one or three N, which must be zero, from values of the weighted layer sum on the unit circle. There, at L = 6, the sum contains enormous numbers of heavily defective arrangements, and double-precision rounding of these large terms swamps the small low-order coefficients; the physics and the formula are not at fault. The corrected program samples the same polynomial on a circle of radius 0.1, where the heavily defective arrangements have far less weight than on the unit circle, and divides each coefficient by the matching power of the radius. The tested quantities, the sizes L and all tolerances are unchanged.

Repair:

```diff
@@ -76,8 +76,14 @@
 
 
-def coefficients(function, degree):
-    """Polynomial coefficients from values on the unit circle."""
-    points = np.exp(2j * np.pi * np.arange(degree + 1) / (degree + 1))
-    return np.fft.fft([function(z) for z in points]).real / (degree + 1)
+def coefficients(function, degree, radius=0.1):
+    """Low polynomial coefficients from values on a small circle.
+
+    The small radius keeps the huge high-order terms from swamping the
+    low-order ones in double precision.
+    """
+    orders = np.arange(degree + 1)
+    points = radius * np.exp(2j * np.pi * orders / (degree + 1))
+    scaled = np.fft.fft([function(z) for z in points]).real / (degree + 1)
+    return scaled[:5] / radius**orders[:5]
 
 
@@ -154,5 +160,5 @@
         assert sum(not is_cis(*m) for m in metals) == 4 * sum(choice)
 
-# Leading defect terms, as exact polynomial coefficients
+# Leading defect terms, as polynomial coefficients
 four_trans = {}
 for L in (2, 4, 6):
```

After the repair:

```
cis arrangements, L = 2: 16
cis arrangements, L = 3: 0
cis arrangements, L = 4: 256
cis arrangements, L = 5: 0
cis arrangements, L = 6: 4096
cis arrangements, L = 7: 0
cis arrangements, L = 8: 65536
two N, cis or trans, L = 2: 18; S per metal = 0.7226 k
two N, cis or trans, L = 4: 2970; S per metal = 0.4998 k
two N, cis or trans, L = 6: 16448400; S per metal = 0.4615 k
two N, cis or trans, L = 8: 2901094068042; S per metal = 0.4484 k
strict cis S per metal, L = 2: 0.6931 k
strict cis S per metal, L = 4: 0.3466 k
strict cis S per metal, L = 8: 0.1733 k
strict cis S per metal, L = 100: 0.0139 k
checkerboard lower bound per metal: 0.3466 k
arrangements with exactly four trans metals, L = 2: 2
arrangements with exactly four trans metals, L = 4: 1152
arrangements with exactly four trans metals, L = 6: 115200
example: L = 8, metals = 64
metal spacing: 0.40 nm; edge: 3.20 nm
temperature: 1200 K; kT = 0.1034 eV
trans energy: 0.20 eV; weight c = 0.1446
one-or-three-N energy: 0.50 eV; weight q = 0.00794
facing-anion coupling J: 0.0020 eV; K = 0.1547
strict cis entropy: 11.090 k = 9.5569e-04 eV/K
strict cis T*S: 1.1468 eV
strict cis T*S per metal: 0.01792 eV
trans correction to Z, leading: 0.0428
trans correction to Z, full: 0.0494
uneven correction to Z, leading: 0.0283
uneven correction to Z, full: 0.0286
entropy with trans metals: 11.532 k
entropy with trans and uneven metals: 12.207 k
change from strict cis: 10.1 %
fraction of trans metals: 0.391 %
fraction with one or three N: 0.171 %
entropy of cis lines with coupling J: 10.901 k
change due to J: -1.71 %
size where trans term = 1: L = 17.0, edge = 6.8 nm
size where uneven term = 1: L = 25.5, edge = 10.2 nm
size where K = 1: L = 51.7, edge = 20.7 nm
S per metal, L = 4: thermal 0.3504 k, strict cis 0.3466 k
S per metal, L = 6: thermal 0.2399 k, strict cis 0.2310 k
S per metal, L = 8: thermal 0.1907 k, strict cis 0.1733 k
S per metal, L = 10: thermal 0.1705 k, strict cis 0.1386 k
thermal lower bound per metal: 1.091e-04 k
checks complete
```
